# Somigliana identity and Volterra formula: how the displacement around a small prismatic loop responds to single changes

## Statement

**Conventions.** The medium is homogeneous and linearly elastic, with positive definite constants $C_{ijkl}=C_{jikl}=C_{klij}$. Repeated indices are summed. Body force is $f_i$, stress is $\sigma_{ij}=C_{ijkl}u_{k,l}$, and equilibrium reads $\sigma_{ij,j}+f_i=0$. On a surface with unit normal $n$ the traction is $t_i=\sigma_{ij}n_j$.

The Green's function $G_{km}(x-y)$ of the unbounded medium is the displacement component $k$ at $x$ due to a unit point force in direction $m$ at $y$:

$$C_{ijkl}\,G_{km,lj}(x-y)+\delta_{im}\,\delta(x-y)=0 .$$

A comma after $G_{km}(x-y)$ denotes differentiation with respect to $x$.

**Somigliana identity.** Let $V$ be a bounded body with piecewise smooth boundary $S$ and outward normal $n$, and let $u$, $t$ and $f$ be regular up to the boundary. Then

$$c\,u_m(y)=\int_S\left[G_{im}t_i-u_i\,C_{ijkl}n_jG_{km,l}\right]dS_x+\int_V G_{im}f_i\,dV_x ,$$

with $c=1$ for $y$ inside, $c=1/2$ for $y$ on a smooth part of $S$, and $c=0$ for $y$ outside. For $y$ on $S$ the second surface term is a principal value.

**Volterra formula.** Let an unbounded medium without body force contain a cut $S$ with normal $n$ pointing from its minus side to its plus side. The displacement has the constant jump $b=u^+-u^-$ across the cut, and the traction is continuous. Far away $u$ tends to zero and the stress falls faster than the inverse distance. At the rim $u$ stays bounded, the stress grows no faster than the inverse distance from the rim, and there is no line force. For $y$ off the cut,

$$u_m(y)=b_i\int_S C_{ijkl}\,n_j\,G_{km,l}(x-y)\,dS_x .$$

A prismatic loop has $b$ parallel or antiparallel to $n$. With this sign convention $b\cdot n>0$ opens a gap that is filled with an extra layer (interstitial loop), and $b\cdot n<0$ removes a layer (vacancy loop).

**Circular prismatic loop, isotropic medium.** Let the loop have radius $a$ and lie in the plane $z=0$ around the origin, with $n$ along $+z$ and $b$ now denoting the component of the jump along $n$. Let $\nu$ be Poisson's ratio. On the axis, at $z>0$,

$$u_z=\frac{b}{4(1-\nu)}\left[(1-2\nu)(1-q)+1-q^3\right],\qquad q=\frac{z}{\sqrt{z^2+a^2}} .$$

In the loop plane, at distance $d>a$ from the centre, the displacement is radial:

$$u_r=-\frac{(1-2\nu)\,b}{8\pi(1-\nu)}\,J,\qquad J=\int_0^a\!\!\int_0^{2\pi}\frac{(d-\rho\cos\theta)\,\rho\,d\theta\,d\rho}{(d^2+\rho^2-2d\rho\cos\theta)^{3/2}} .$$

## Question

An interstitial loop lies in aluminium, taken here as a wiring metal. The compiled room-temperature constants (Blaschke) are $C_{11}=$ 106.75 GPa, $C_{12}=$ 60.41 GPa and $C_{44}=$ 28.34 GPa. The model replaces the crystal by an unbounded isotropic medium with the Voigt averages

$$\mu=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad \lambda=\frac{C_{11}+4C_{12}-2C_{44}}{5},\qquad \nu=\frac{\lambda}{2(\lambda+\mu)} .$$

The loop has an assumed radius $a=$ 5 nm and an assumed jump $b=$ 0.25 nm. The displacement is observed on the axis at $z=$ 20 nm.

How does it respond, in sign and size, when one of the following is changed and everything else is kept?

1. The loop becomes a vacancy loop with the same magnitude of $b$.
2. The distance $z$ is doubled.
3. The radius $a$ is doubled.
4. The observer moves to the loop plane, at the same distance from the centre.
5. All elastic constants are multiplied by 1.1.
6. $C_{44}$ alone is multiplied by 1.1.
7. $C_{12}$ alone is multiplied by 1.1.
8. The cut is drawn as a dome with the same rim, passing above the observer.

## Answer by reasoning

**1. Loop type.** The Volterra formula is linear in $b$. Reversing $b$ reverses the displacement and keeps its magnitude.

**2. Distance.** The displacement depends on $z$ and $a$ through $s=a^2/z^2$ alone, since $q=(1+s)^{-1/2}$. Both $1-q$ and $1-q^3$ vanish at $s=0$, increase with $s$, and are strictly concave in $s$. For such a function $F$, $F(s/4)>F(s)/4$. Doubling the distance therefore lowers the displacement, but leaves more than a quarter of it.

**3. Radius.** Doubling $a$ multiplies $s$ by 4, and concavity gives $F(4s)<4F(s)$. The displacement rises, by a factor between 1 and 4. The factor 4 is the limit for $a\ll z$, where the loop acts through its area.

**4. Direction.** In the loop plane the integrand of $J$ is positive because $\rho\cos\theta<d$. With $0<\nu<1/2$ and $b>0$ the radial displacement is negative: the medium moves towards the interstitial loop, whereas on the axis it moves away. For $a\ll d$ the ratio of the radial to the axial displacement at equal distance is $-(1-2\nu)/(4-2\nu)$, which is −0.0938 here.

**5. Overall stiffness.** If every $C_{ijkl}$ is multiplied by a factor $k$, the defining equation multiplies $G$ by $1/k$. The product $C_{ijkl}G_{km,l}$ is unchanged, and so is the displacement. The strain is unchanged as well, so Hooke's law multiplies the stress by $k$. This holds for any anisotropy, because $b$ is prescribed rather than a force.

**6. Shear constant $C_{44}$.** Insertion of the averages gives

$$\nu=\frac{C_{11}+4C_{12}-2C_{44}}{2(2C_{11}+3C_{12}+C_{44})} .$$

A larger $C_{44}$ lowers the positive numerator and raises the denominator, so $\nu$ falls. The axial displacement obeys

$$\frac{\partial u_z}{\partial\nu}=\frac{b\,(q-q^3)}{4(1-\nu)^2}>0 ,$$

so it falls too. To first order its relative change is

$$\frac{\Delta u_z}{u_z}=\frac{q-q^3}{(1-\nu)\left[(1-2\nu)(1-q)+1-q^3\right]}\,\Delta\nu ,$$

where the factor before $\Delta\nu$ is 0.905. With $\Delta\nu=$ −0.00895 the predicted change is −0.81 per cent.

**7. Constant $C_{12}$.** The derivative of $\nu$ with respect to $C_{12}$ has the sign of

$$4(2C_{11}+3C_{12}+C_{44})-3(C_{11}+4C_{12}-2C_{44})=5C_{11}+10C_{44}>0 .$$

Hence $\nu$ rises, and the displacement rises with it. With $\Delta\nu=$ 0.0132 the predicted change is 1.2 per cent.

**8. Shape of the cut.** The flat cut and the dome together enclose the observer. The observer was on the plus side of the flat cut and is on the minus side of the dome, so the displacement changes by $-b$. This is a rigid translation of the enclosed region, and the strain stays the same.

## Answer by calculation

The averages are $\mu=$ 26.3 GPa, $\lambda=$ 58.3 GPa and $\nu=$ 0.345. With $q=$ 0.9701 the reference displacement is $u_z=$ 9.175 pm, directed away from the loop. The table lists the displacement after each change, taken along $+z$ except in row 4, where it is taken radially outward.

| Change | Displacement (pm) | Ratio to reference |
|---|---|---|
| 1. Vacancy loop | −9.175 | −1.00 |
| 2. Distance doubled | 2.421 | 0.264 |
| 3. Radius doubled | 30.26 | 3.30 |
| 4. Observer in the loop plane | −0.9481 | −0.103 |
| 5. All constants raised | 9.175 | 1.00 |
| 6. $C_{44}$ raised | 9.102 | 0.9920 |
| 7. $C_{12}$ raised | 9.288 | 1.012 |
| 8. Cut drawn as a dome | −240.8 | −26.2 |

Rows 6 and 7 correspond to changes of −0.799 and 1.22 per cent, which agree with the first-order predictions within a twentieth of their size. All eight signs are those found by reasoning. The numbers belong to the isotropic model with the assumed loop.

## Proofs

### Betti reciprocity

Take two equilibrium states $(u,t,f)$ and $(u',t',f')$ of the same body. The divergence theorem and equilibrium give

$$\int_S t_iu'_i\,dS+\int_V f_iu'_i\,dV=\int_V C_{ijkl}\,u_{k,l}\,u'_{i,j}\,dV .$$

The right side is unchanged when the two states are exchanged, because $C_{ijkl}=C_{klij}$. Therefore

$$\int_S(t_iu'_i-t'_iu_i)\,dS+\int_V(f_iu'_i-f'_iu_i)\,dV=0 .$$

### Somigliana identity

Choose $u'_i=G_{im}(x-y)$, so that $t'_i=C_{ijkl}n_jG_{km,l}$. For $y$ outside $V$ the force $f'$ vanishes in $V$, and Betti's relation is the identity with $c=0$.

For $y$ inside, remove a ball of radius $\varepsilon$ around $y$. In the remaining body $f'=0$. On the ball's surface $G$ is of order $1/\varepsilon$ and the area is of order $\varepsilon^2$, so the term with $t_i$ vanishes as $\varepsilon\to0$. The outward normal of the remaining body is $-e$, where $e=(x-y)/\varepsilon$. The other term therefore tends to

$$u_i(y)\int C_{ijkl}\,e_j\,G_{km,l}\,dS=-u_m(y) ,$$

because the tractions on the ball balance the unit force inside it. Moving this term to the other side gives $c=1$.

For $y$ on a smooth part of $S$, half of the small sphere lies in $V$ in the limit. The Fourier transform of $G$ is the inverse of the symmetric matrix $C_{ijkl}k_jk_l$, which is even in $k$ and of degree 2. Hence $G$ is symmetric, even, and homogeneous of degree $-1$. Its gradient is odd, and the product with $e_j$ is even in $e$. Each half of the sphere then contributes half of the total, so $c=1/2$ for every anisotropy.

**Corollary.** A rigid translation $u=b$ has $t=0$ and $f=0$. For a closed surface with outward normal the identity becomes

$$b_i\oint C_{ijkl}\,n_j\,G_{km,l}\,dS_x=-c\,b_m .$$

### Volterra formula

Apply the identity to a large ball without the cut and without a thin tube around the rim. On the outer sphere of radius $R$ the kernel $C_{ijkl}n_jG_{km,l}$ is of order $1/R^2$ and $G$ is of order $1/R$. The conditions at infinity make both terms vanish.

On the tube, $u$ is bounded and the area shrinks to zero, so the term with $u_i$ vanishes. In the term with $t_i$, $G$ may be replaced by its value on the rim, with an error that vanishes with the tube radius. What remains is the force per length on the rim, which is zero.

On the plus face of the cut the outward normal of the body is $-n$, and on the minus face it is $+n$. The tractions of the two faces cancel. The displacements leave

$$u_m(y)=\int_S(u_i^+-u_i^-)\,C_{ijkl}\,n_j\,G_{km,l}\,dS_x ,$$

which is the formula.

**Change of cut.** Let the dome $S'$ lie above the flat cut $S$, with both normals pointing upward at the top. The integral over $S'$ minus that over $S$ is the integral over the closed surface with outward normal. By the corollary it equals $-b_m$ for an enclosed observer and zero for an observer outside. This proves answer 8.

### Circular loop

With $r=y-x$ and $\hat r=r/|r|$, the isotropic Green's function is Kelvin's solution

$$G_{km}=\frac{1}{16\pi\mu(1-\nu)|r|}\left[(3-4\nu)\delta_{km}+\hat r_k\hat r_m\right] .$$

For $b$ and $n$ along axis 3 the contraction is $C_{33kl}G_{km,l}=\lambda G_{km,k}+2\mu G_{3m,3}$. Differentiation with respect to $x$ is minus differentiation with respect to $r$. With $\lambda=2\mu\nu/(1-2\nu)$ the displacement per unit area and unit jump is

$$K_m=\frac{1}{8\pi(1-\nu)|r|^2}\left[(1-2\nu)(2\delta_{m3}\hat r_3-\hat r_m)+3\hat r_3^2\hat r_m\right] .$$

On the axis a ring of radius $\rho$ has $|r|=w=\sqrt{z^2+\rho^2}$ and $\hat r_3=z/w$. With $\rho\,d\rho=w\,dw$,

$$u_z=\frac{b}{4(1-\nu)}\int_z^{\sqrt{z^2+a^2}}\left[(1-2\nu)\frac{z}{w^2}+\frac{3z^3}{w^4}\right]dw .$$

The first term integrates to $(1-2\nu)(1-q)$ and the second to $1-q^3$, which is the stated result. As $z\to0^+$ it tends to $b/2$. By symmetry the minus side moves by $-b/2$, and the jump is $b$ as prescribed. For $a\ll z$,

$$u_z\to\frac{(2-\nu)\,b\,a^2}{4(1-\nu)\,z^2} .$$

In the loop plane $\hat r_3=0$, so $K_3=0$ and the in-plane part is $-(1-2\nu)\hat r_m/[8\pi(1-\nu)|r|^2]$. Integration over the disc gives the formula with $J$. For $a\ll d$, $J\to\pi a^2/d^2$, and division by the axial limit at $z=d$ gives the ratio in answer 4.

### Voigt averages

The averages follow from equating the two invariants $C_{iijj}$ and $C_{ijij}$ of the cubic crystal and the isotropic medium:

$$3\lambda+2\mu=C_{11}+2C_{12},\qquad \lambda+4\mu=C_{11}+2C_{44} .$$

Solving this pair gives the expressions used for $\lambda$ and $\mu$.